# Random Overhauser Field and Electron Spin Dephasing in a GaAs Dot

## Result

An electron localized in GaAs couples to $N=10^6$ nuclei of spin $I=3/2$ with random orientations. If the fully polarized nuclei would produce a field $B_{\rm full}=5.3$ T, each Cartesian component of the random nuclear (Overhauser) field has zero mean and standard deviation

$$
\sigma=B_{\rm full}\sqrt{\frac{I+1}{3IN}}\approx 4\ \text{mT}.
$$

In an external field $B_0\gg\sigma$, the ensemble coherence falls to $1/e$ after

$$
T_2^*=\frac{\sqrt2}{\gamma\sigma}\left[1-\frac{17}{150}\,q+\frac{e}{2}\,\varepsilon^2\cos(\gamma B_0T_2^*)+\dots\right]\approx 9\ \text{ns},\qquad \varepsilon=\frac{\sigma}{B_0}.
$$

Here $\gamma$ converts field to precession rate, and $q$, of order $1/N$, is defined below. The bracket contains the first correction for finite $N$ and the first for finite $B_0$. The $T_2^*$ in the cosine may be taken at leading order.

The algebra uses atomic units, so the Bohr magneton is $1/2$ and $\gamma=|g|/2$, with $|g|=0.44$. The sign of $g$ sets the sense of precession and does not affect the decay.

## Variance of the nuclear field

The contact interaction acts on the electron as a field

$$
\mathbf B=\sum_k b_k\mathbf I_k,\qquad B_{\rm full}=I\sum_k b_k,
$$

where $b_k$ is proportional to the electron density $w_k$ at nucleus $k$. For now all nuclei have the same contact strength.

Random orientation means that the four states $m=\pm1/2,\pm3/2$ of each nucleus are equally likely and that different nuclei are independent. Then $\langle I_{k,z}\rangle=0$. The three components are equivalent, and their squares add to $I(I+1)$, so $\langle I_{k,z}^2\rangle=I(I+1)/3=5/4$. Cross terms between nuclei vanish, leaving

$$
\sigma^2=\langle B_z^2\rangle=\frac{I(I+1)}3\sum_k b_k^2 .
$$

Define the number of nuclei as the participation number

$$
N=\frac{(\sum_k w_k)^2}{\sum_k w_k^2}=\frac{(\sum_k b_k)^2}{\sum_k b_k^2}.
$$

Since $\sum_k b_k=B_{\rm full}/I$, it follows that $\sum_k b_k^2=B_{\rm full}^2/(I^2N)$, and

$$
\sigma^2=\frac{I(I+1)}3\,\frac{B_{\rm full}^2}{I^2N}=B_{\rm full}^2\,\frac{I+1}{3IN}.
$$

For $I=3/2$ the square root of $(I+1)/(3I)$ is 0.745, so

$$
\sigma=0.745\times\frac{5.3\ \text{T}}{1000}=3.95\ \text{mT}=1.68\times10^{-8}\ \text{a.u.}
$$

The rms length of the whole vector is $\sqrt3\,\sigma=6.84$ mT.

## A dot with one million nuclei

Take a quantum well of width $L$ with hard walls and a harmonic lateral confinement. The density is

$$
|\psi|^2=\frac{e^{-r^2/\ell^2}}{\pi\ell^2}\,\frac2L\cos^2\frac{\pi z}{L},\qquad |z|<\frac L2 .
$$

When the density varies slowly between lattice sites, sums become integrals. With volume $v$ per nucleus, $N=1/(v\int|\psi|^4d^3r)$. The two factors of the integral are

$$
\int\frac{e^{-2r^2/\ell^2}}{\pi^2\ell^4}\,d^2r=\frac1{2\pi\ell^2},\qquad
\frac4{L^2}\int_{-L/2}^{L/2}\cos^4\frac{\pi z}{L}\,dz=\frac4{L^2}\,\frac{3L}8=\frac3{2L}.
$$

A cubic cell of edge $a$ holds eight nuclei, so $v=a^3/8$ and

$$
N=\frac{4\pi\ell^2L}{3v}=\frac{32\pi\ell^2L}{3a^3}.
$$

For $a=0.565$ nm and $L=10$ nm, one million nuclei require $\ell=23.2$ nm. A direct sum over the zincblende sites of this dot gives $N=999998$ and $\sigma=3.95$ mT, which tests the replacement of sums by integrals. Shifting the well relative to the atomic planes moves $N$ between about 999998 and 1000003.

## Coherence at large field: the leading term

Let the electron spin start perpendicular to $B_0$, which lies along $z$. Treat the nuclei as frozen during the decay, an assumption sized below. For $B_0\gg\sigma$, the field component along $z$ changes the precession rate at first order, and the transverse components do so only at second order. To leading order, one nuclear configuration multiplies the coherence by $e^{i\gamma B_zt}$. This factor has modulus one: a single frozen configuration shows no decay. The decay comes from averaging over configurations.

The nuclei are independent, so the average is a product of single-nucleus factors. With $\theta_k=\gamma b_kt$,

$$
f(\theta)=\frac14\sum_m e^{im\theta}=\frac12\left(\cos\frac\theta2+\cos\frac{3\theta}2\right)
=1-\frac58\theta^2+\frac{41}{384}\theta^4-\dots
$$

The logarithm, from $\ln(1+u)=u-u^2/2+\dots$, is

$$
\ln f=-\frac58\theta^2+\left(\frac{41}{384}-\frac{25}{128}\right)\theta^4+\dots=-\frac58\theta^2-\frac{17}{192}\theta^4+\dots
$$

Set $x=\gamma\sigma t$. Since $\sigma^2=\frac54\sum_k b_k^2$, the quadratic terms add to

$$
-\frac58\gamma^2t^2\sum_k b_k^2=-\frac{x^2}2 .
$$

The leading envelope is therefore $e^{-x^2/2}=e^{-(t/T_2^*)^2}$ with $T_2^*=\sqrt2/(\gamma\sigma)$. The numbers are $\gamma\sigma=0.1529$ rad/ns and

$$
T_2^*=\frac{1.414}{0.1529}\ \text{ns}=9.25\ \text{ns}=3.82\times10^8\ \text{a.u.}
$$

A shorter estimate takes the field as $B_{\rm full}/\sqrt N=5.3$ mT and the time as its inverse precession rate, 4.9 ns. It has the right order and the right scaling $T_2^*\propto\sqrt N$. It differs from the $1/e$ time by the factor $\sqrt2/0.745=1.90$, which combines the spin average with the definition of the decay time.

## First correction in the number of nuclei

The quartic terms measure the departure from a Gaussian field distribution. Define $q=\sum_k b_k^4/(\sum_k b_k^2)^2$. Then

$$
-\frac{17}{192}\gamma^4t^4\sum_k b_k^4=-\frac{17}{192}\,\frac{16}{25}\,q\,x^4=-\frac{17}{300}\,q\,x^4 .
$$

For equal couplings $q=1/N$. For the dot, write $C=\pi\ell^2L/v$. The lateral integral of the $p$-th power of the density contributes a factor $1/p$, and the averages of $\cos^2$, $\cos^4$ and $\cos^8$ over the well are $1/2$, $3/8$ and $35/128$. Hence

$$
N=\frac{(C/2)^2}{3C/16}=\frac{4C}3,\qquad
q=\frac{35C/512}{(3C/16)^2}=\frac{35}{18C}=\frac{70}{27N}.
$$

The $1/e$ time solves $x^2/2+(17/300)qx^4=1$. Putting $x^2=2+\delta$ and $x^4\approx4$ gives $\delta=-(34/75)q$. The relative change of $x$ is $\delta/4$, that is

$$
\frac{\delta T_2^*}{T_2^*}=-\frac{17}{150}\,q=-\frac{0.29}N .
$$

For a million nuclei this is $-3\times10^{-7}$, so the Gaussian law is excellent here.

The product over the nuclei of the dot, evaluated at the leading $T_2^*$, gives 0.36789, while $e^{-1}=0.36788$. The last digit is not the $1/N$ correction, which is far smaller and of the opposite sign. It comes from the midpoint rule with step $h=0.01$ in $r^2/\ell^2$. That rule underestimates the integral of $e^{-2r^2/\ell^2}$ by the fraction $4h^2/24=1.7\times10^{-5}$, which raises the coherence by about $6\times10^{-6}$, to 0.367885.

The expansion in $\theta$ fails at very long times. For equal couplings $f(2\pi)=-1$, so the modulus of the frozen-nuclei coherence returns to one at $\gamma bt=2\pi$. For $N=10^6$ this happens after about 46 µs, when the frozen-nuclei assumption has already failed.

## First correction in the external field

At large $N$ the three nuclear field components can be treated as independent Gaussian variables. Their operators do not commute, but the commutator of $B_x$ and $B_y$ has magnitude $|\sum_k b_k^2I_{k,z}|$, whose rms value relative to $\sigma^2$ is $\sqrt{4q/5}$, about $10^{-3}$ here.

Write $B_z=\sigma s$ and $B_x^2+B_y^2=2\sigma^2y$. Then $s$ is a standard normal variable, and $y$ has probability density $e^{-y}$, so $\langle y\rangle=1$ and $\langle y^2\rangle=2$. The length of the total field is

$$
|\mathbf B_{\rm tot}|=B_0+\sigma s+\frac{2\sigma^2y}{2(B_0+\sigma s)}+\dots
=B_0+\sigma\left(s+\varepsilon y-\varepsilon^2sy+\dots\right).
$$

The total field is tilted from $z$ by an angle $\vartheta$ with $\vartheta^2\approx2\varepsilon^2y$. Rotate a spin that starts along $x$ about this axis, at rate $\Omega=\gamma|\mathbf B_{\rm tot}|$, and average over the azimuth of the tilt:

$$
\langle S_x+iS_y\rangle\propto\frac12\sin^2\vartheta+\left(1-\frac12\sin^2\vartheta\right)\cos\Omega t+i\cos\vartheta\sin\Omega t
\approx\varepsilon^2y+(1-\varepsilon^2y)e^{i\Omega t}.
$$

The first term is the part of the spin that lies along the tilted axis and does not precess. For the second, expand the phase and use $\langle e^{ixs}\rangle=e^{-x^2/2}$ and $\langle s\,e^{ixs}\rangle=ix\,e^{-x^2/2}$:

$$
\langle e^{i\Omega t}\rangle=e^{i\gamma B_0t}e^{-x^2/2}\left(1+ix\varepsilon-x^2\varepsilon^2+x^2\varepsilon^2\right).
$$

The term $-x^2\varepsilon^2$ comes from $\langle y^2\rangle$, and $+x^2\varepsilon^2$ from the correlation between $s$ and the transverse shift. They cancel. The modulus of $1-\varepsilon^2+ix\varepsilon$ is $1-\varepsilon^2+x^2\varepsilon^2/2$ to this order, so

$$
|C(t)|=e^{-x^2/2}\left[1+\varepsilon^2\left(\frac{x^2}2-1\right)\right]+\varepsilon^2\cos\gamma B_0t .
$$

This holds while $e^{-x^2/2}\gg\varepsilon^2$. At $t=0$ it equals one, as it must.

At $x^2=2$ the smooth correction vanishes and the oscillating term remains. Near $T_2^*$ a small relative delay $\eta$ lowers the coherence by $2\eta/e$, hence $\eta=(e/2)\varepsilon^2\cos\gamma B_0T_2^*$. For $B_0=0.1$ T, $\varepsilon=0.0395$ and $|\eta|\le0.0021$ at this order, or 0.02 ns. The term $ix\varepsilon$ is a mean shift of the precession field by $\sigma^2/B_0=0.16$ mT.

The departure from the Gaussian was checked against quantum dynamics of one electron coupled equally to 400 spins 3/2 at the same $B_0/\sigma$, including the action of the electron on the nuclei. The largest deviation of $|C|$ from $e^{-x^2/2}$, sampled in steps of 0.05 up to $x=5$, is 0.0028. The formula gives the same deviation at $x=0.10$, where $\gamma B_0t=2.53$: $\varepsilon^2(-0.99-0.82)=-0.0028$. The true maximum falls between the sampled points, near $\gamma B_0t=\pi$ or $x=0.124$, where the deviation is $\varepsilon^2(-0.98-1)=-0.0031$.

## Second limit: no external field

At $B_0=0$ the expansion in $\varepsilon$ is meaningless, and the electron precesses about the nuclear field itself. A spin starting along $z$, at angle $\vartheta$ to a field of length $\sigma r$, has

$$
\frac{S_z(t)}{S_z(0)}=\cos^2\vartheta+\sin^2\vartheta\cos xr .
$$

Isotropy gives $\langle\cos^2\vartheta\rangle=1/3$. The length has density $\sqrt{2/\pi}\,r^2e^{-r^2/2}$, and the factor $r^2$ can be produced by differentiating twice:

$$
\langle\cos xr\rangle=-\frac{d^2}{dx^2}\sqrt{\frac2\pi}\int_0^\infty\cos(xr)\,e^{-r^2/2}dr=-\frac{d^2}{dx^2}e^{-x^2/2}=(1-x^2)e^{-x^2/2}.
$$

Therefore

$$
\frac{\langle S_z(t)\rangle}{S_z(0)}=\frac13+\frac23(1-x^2)e^{-x^2/2}.
$$

The derivative is proportional to $x(x^2-3)$, so the minimum lies at $x=\sqrt3$, or 11.3 ns, with value $1/3-\frac43e^{-3/2}=0.036$. The spin then recovers to $1/3$, the mean fraction stored along the frozen field. Quantum dynamics with equal couplings deviates from this law by at most 0.0028 for 100 spins and 0.00071 for 400, at times sampled up to $x=5$. The fourfold fall agrees with a correction of order $1/N$.

## What the numbers depend on

**Meaning of "one million".** If it counts the nuclei in the cylinder holding 90% of the density, the cylinder volume is $\pi\ell^2L\ln10$, which is 1.727 times the participation volume. The participation number is then smaller by that factor, $\sigma$ rises to 5.2 mT and $T_2^*$ falls to 7.0 ns.

**The g-factor.** The hyperfine energy fixes $|g|B_{\rm full}$, here a splitting of $1.35\times10^{-4}$ eV at full polarization. If a well changes $g$ but not the hyperfine energy, the field in tesla changes inversely and the leading $T_2^*$ stays the same. The small correction in $\varepsilon$ does change at fixed $B_0$, because $\sigma$ in tesla does. The value 0.44 is that of bulk GaAs, and a 10 nm well does reduce $|g|$: a rough three-level $\mathbf k\cdot\mathbf p$ estimate gives about 0.3, which would raise $\sigma$ to 5–6 mT and the bound on $|\eta|$ at 0.1 T to about 0.004–0.005. Holding 5.3 T fixed while varying $g$ would be wrong.

**Isotopes.** With site fractions 0.50, 0.30, 0.20 for $^{75}$As, $^{69}$Ga, $^{71}$Ga and rough relative couplings 1.0, 0.80, 1.05, the mean coupling is 0.95 and the mean square 0.9125. This raises $\sigma$ by the factor $\sqrt{0.9125}/0.95=1.006$.

**Nuclear motion.** During $T_2^*$ the electron's field turns a nucleus at the density maximum by about 0.0017 rad if all contact strengths are equal. The bare dipole coupling of one neighbouring pair corresponds to about $3\times10^{-5}$ rad; random spins 3/2 on all surrounding sites together give an rms turn of about $2\times10^{-4}$ rad. At 0.1 T, with a rough resonance frequency of 10 MHz/T, the nuclei also turn about $B_0$ by 0.06 rad, which leaves $B_z$ unchanged.

**Temperature.** At 0.1 K and 0.1 T, nuclei in thermal equilibrium have a polarization of 0.0004 and a mean field of 2.1 mT. This is comparable to $\sigma$, but it is the same in every run and shifts the precession without dephasing it. The orbital spacing $1/(m\ell^2)$, with $m=0.067$ electron masses, is 0.0021 eV against a thermal energy of $8.6\times10^{-6}$ eV, so the electron stays in its lowest orbital.

**Comparison with gated dots.** The external field and temperature are rough typical values for gate-defined GaAs dots, where ensemble dephasing times are roughly 10 ns. Such values are often measured on a singlet–triplet pair in a double dot, which dephases through the difference of two nuclear fields; for two equal independent dots that time is shorter than the single-spin $T_2^*$ by $\sqrt2$, or 6.5 ns with the numbers used here. The 10 nm well with two hard walls is a simplification. Many such dots sit at a single heterojunction, where the electron spreads further along $z$: a triangular well with one hard wall and an electric field of 3.5 mV/nm has a participation length of about 13 nm, against 6.67 nm here. At fixed $\ell$ this would lengthen $T_2^*$ to about 13 ns; at fixed $N$ the leading result is unchanged. The barriers of a real quantum well are also finite. For a height of 0.25 eV, with the same mass and nuclear coupling in the barrier, the participation length grows from 6.67 to 8.92 nm. At fixed $\ell$ this multiplies $\sigma$ by 0.865 and lengthens $T_2^*$ to 10.7 ns; at fixed $N$ neither changes, and $\ell$ shrinks instead. Spin–orbit relaxation, charge noise and strain-induced quadrupole shifts are left out. The estimate also fails if the nuclei are strongly polarized or their field distribution is deliberately narrowed, because the random-orientation variance then no longer applies. The main values are collected in the numerical output.

## Numbers as computed

```
Nuclei N (participation number): 1e+06
Field at full polarization: 5.3 T
g-factor magnitude: 0.44
Spin factor sqrt((I+1)/(3I)): 0.7454
Sigma, one field component: 3.95 mT
Sigma in atomic units: 1.681e-08 a.u.
Rms length of field vector: 6.842 mT
Electron splitting at full polarization: 0.000135 eV
Precession rate gamma*sigma: 0.1529 rad/ns
T2star (1/e of coherence): 9.252 ns
T2star in atomic units: 3.825e+08 a.u.
Short estimate of field: 5.3 mT
Short estimate of time: 4.876 ns
Zero field: time of minimum: 11.33 ns
Zero field: spin at minimum: 0.03583
Cubic cell edge: 0.565 nm
Well width: 10 nm
Lateral length ell: 23.2 nm
N from lattice sum: 999998
Sigma from lattice sum: 3.95 mT
Coherence at T2star from product over nuclei: 0.36789
Zero-field law, largest error, 100 spins: 0.0028
Zero-field law, largest error, 400 spins: 0.00071
High-field law, largest error, 400 spins: 0.0028
External field: 0.1 T
Temperature: 0.1 K
Isotope factor on sigma: 1.006
Spread from transverse nuclear field: 0.16 mT
Nuclear resonance frequency per tesla (rough): 10 MHz/T
Thermal nuclear polarization: 0.0004
Mean field from thermal polarization: 2.1 mT
Peak coupling over N-average coupling: 2.65
Nuclear turn in electron field during T2star: 0.0017 rad
Nuclear dipole coupling of neighbours: 4.5e+02 Hz
Nuclear turn by dipole coupling in T2star: 2.6e-05 rad
Effective mass: 0.067 electron masses
Orbital spacing: 0.00211 eV
Thermal energy at working temperature: 8.62e-06 eV
Excited-orbital fraction at 4.2 K: 0.0058
Barrier height: 0.25 eV
Density leaked into barriers: 0.032
Participation length, hard walls: 6.667 nm
Participation length, finite barriers: 8.919 nm
Its shift on halving the mesh step: 8.2e-05 nm
Leakage factor on sigma at fixed ell: 0.865
90 % contour count over participation number: 1.727
Sigma if the million is the 90 % count: 5.19 mT
T2star if the million is the 90 % count: 7.04 ns
```
